# Critical undersaturation for opening an etch pit at a screw dislocation: test program

```python
"""
Cabrera-Levine critical undersaturation for a screw dislocation.
Result under test: the barrier between a hollow dislocation core and an open
etch pit vanishes at
    dmu_crit = 2 pi^2 gamma^2 Omega / (G b^2),  r_crit = G b^2/(4 pi^2 gamma)
G shear modulus, b Burgers length, gamma surface energy, Omega volume per
dissolved unit, dmu = -kT ln S, S activity ratio (solution / saturated).
Free energy per length of a round tube of radius r:
    f = 2 pi gamma r - pi r^2 dmu/Omega - released elastic energy.
Internal units: eV and angstrom. x is the drive dmu/dmu_crit.
Material inputs are rough typical values for quartz in hot water, except that
the elastic constants are room-temperature values.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad
from scipy.optimize import brentq

GPA = 1e9 * 1e-30 / const.e          # eV/A^3 per GPa
JM2 = 1e-20 / const.e                # eV/A^2 per J/m^2
KB = const.k / const.e               # eV/K

G_gpa, gamma_si = 58.0, 0.35
b, omega, temperature = 5.4, 38.0, 573.0
height = b                           # slice height used for barriers
core = b / 2                         # core smoothing radius
G, gamma, kT = G_gpa * GPA, gamma_si * JM2, KB * temperature

g_crit = 2 * np.pi**2 * gamma**2 / (G * b**2)
r_crit = G * b**2 / (4 * np.pi**2 * gamma)
dmu_crit = g_crit * omega
S_crit = np.exp(-dmu_crit / kT)
unit_barrier = np.pi * gamma * r_crit * height


def radii(x):
    s = np.sqrt(1 - x)
    return r_crit * (1 - s) / x, r_crit * (1 + s) / x


def barrier(x):
    s = np.sqrt(1 - x)
    return unit_barrier * (2 * s / x - np.log((1 + s) / (1 - s)))


# --- Elastic energy from the displacement, then a numerical barrier search
r = np.linspace(0.3, 6.0, 20001) * r_crit
angle = 0.7
px, py, step = r * np.cos(angle), r * np.sin(angle), 1e-4 * r


def u_screw(xx, yy):
    return b * np.arctan2(yy, xx) / (2 * np.pi)


ux = (u_screw(px + step, py) - u_screw(px - step, py)) / (2 * step)
uy = (u_screw(px, py + step) - u_screw(px, py - step)) / (2 * step)
radial_strain = ux * np.cos(angle) + uy * np.sin(angle)
assert np.max(np.abs(radial_strain) * r / b) < 1e-7   # traction-free wall
density = 0.5 * G * (ux**2 + uy**2)
released = cumulative_trapezoid(2 * np.pi * r * density, r, initial=0)


def energy(g):
    return 2 * np.pi * gamma * r - np.pi * g * r**2 - released


low, high = 0.2 * g_crit, 3.0 * g_crit
assert np.any(np.diff(energy(low)) > 0)
assert not np.any(np.diff(energy(high)) > 0)
for _ in range(45):
    middle = 0.5 * (low + high)
    if np.any(np.diff(energy(middle)) > 0):
        low = middle
    else:
        high = middle
g_numeric = 0.5 * (low + high)
assert abs(g_numeric / g_crit - 1) < 1e-4


def numerical_barrier(x):
    f = energy(x * g_crit)
    rising = np.where(np.diff(f) > 0)[0]
    first, last = rising[0], rising[-1] + 1
    return r[first], r[last], height * (f[last] - f[first])


for x in (0.5, 0.75, 0.9):
    inner, outer, value = numerical_barrier(x)
    assert np.allclose([inner, outer], radii(x), rtol=2e-3)
    assert abs(value / barrier(x) - 1) < 1e-4
near = numerical_barrier(0.99)[2]
assert abs(near / (unit_barrier * 4 / 3 * 0.01**1.5) - 1) < 0.02

# Without elastic energy a barrier stays at the critical drive
plain = height * np.max(energy(g_crit) + released)
assert abs(plain / (np.pi * gamma**2 * height / g_crit) - 1) < 1e-6


# --- Non-round holes: boundary z = w + sum a_k w^-k, |w| = 1
def hole_properties(coefficients, outer_radius=30.0):
    n = 600
    w = np.exp(2j * np.pi * np.arange(n) / n)
    z, dz = w.copy(), 1j * w
    for k, a in enumerate(coefficients, 1):
        z = z + a * w**(-k)
        dz = dz - 1j * k * a * w**(-k)
    # stress function ln|z| + Re sum A_m z^-m is constant on the free wall
    m = np.arange(1, 36)
    matrix = np.column_stack([(z[:, None]**(-m)).real, -np.ones(n)])
    solution = np.linalg.lstsq(matrix, -np.log(np.abs(z)), rcond=None)[0]
    misfit = np.max(np.abs(matrix @ solution + np.log(np.abs(z))))
    assert misfit < 1e-5
    nodes, weights = np.polynomial.legendre.leggauss(80)
    nodes, weights = (nodes + 1) / 2, weights / 2
    span = np.log(outer_radius / np.abs(z))
    points = z[:, None] * np.exp(span[:, None] * nodes)
    field = 1 / points
    for order, a in zip(m, solution[:-1]):
        field = field - order * a * points**(-order - 1)
    radial = span * ((np.abs(field * points)**2) @ weights)
    elastic = np.mean(radial * (dz / z).imag)
    perimeter = 2 * np.pi * np.mean(np.abs(dz))
    area = np.pi * np.mean((np.conj(z) * dz).imag)
    return elastic, perimeter, area


shape_excess = []
for shape in ([0.1], [0.0, 0.05], [0.05, 0.03, 0.01]):
    elastic, perimeter, area = hole_properties(shape)
    assert abs(elastic - np.log(30.0)) < 1e-4
    assert perimeter > 2 * np.pi and area < np.pi
    excess = (perimeter - 2 * np.pi) + 0.5 * (np.pi - area)
    shape_excess.append(gamma * r_crit * height * excess)
ellipse_ratio = (1 + 0.1) / (1 - 0.1)


# --- Smoothed core: released energy (G b^2/8 pi) ln(1 + r^2/core^2)
def drive_curve(rho, q):
    return 2 / rho - 1 / (rho**2 + q**2)


def smoothed_critical(q):
    rho = brentq(lambda v: (v**2 + q**2)**2 - v**3, np.sqrt(3) * q, 1.0)
    return rho, drive_curve(rho, q)


ratio_limit = 16 / (3 * np.sqrt(3))
grid = np.linspace(0.05, 5, 200001)
assert np.any(np.diff(drive_curve(grid, 0.995 / ratio_limit)) > 0)
assert not np.any(np.diff(drive_curve(grid, 1.005 / ratio_limit)) > 0)
assert abs((smoothed_critical(0.02)[1] - 1) / 0.02**2 - 1) < 0.01

q = core / r_crit
assert 1 / q > ratio_limit
rho_smooth, x_smooth = smoothed_critical(q)
rho = np.linspace(0, 4, 40001)


def smoothed_energy(x):
    return 2 * rho - x * rho**2 / 2 - 0.5 * np.log(1 + rho**2 / q**2)


f_smooth = smoothed_energy(x_smooth * (1 + 1e-6))
window = rho < rho_smooth
top = int(np.argmax(np.where(window, f_smooth, -np.inf)))
assert top > 0 and np.all(np.diff(f_smooth[top:]) <= 0)
f_below = smoothed_energy(0.99 * x_smooth)
assert np.any(np.diff(f_below[top + 200:]) > 0)       # outer barrier is back
core_barrier = unit_barrier * f_smooth[top]

# --- Thermal crossing of the remaining barrier
threshold = 25.0
x_thermal = brentq(lambda x: barrier(x) - threshold * kT, 0.05, 1 - 1e-10)
S_thermal = np.exp(-x_thermal * dmu_crit / kT)


# --- Anisotropic line energy: effective modulus from the angular integral
def stiffness_tensor(voigt):
    index = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
    return voigt[index[:, :, None, None], index[None, None, :, :]]


def effective_modulus(voigt, direction):
    c = stiffness_tensor(voigt)
    total, n = 0.0, 360
    for phi in 2 * np.pi * np.arange(n) / n:
        m_vec = np.array([np.cos(phi), np.sin(phi), 0])
        n_vec = np.array([-np.sin(phi), np.cos(phi), 0])

        def contract(p, s):
            return np.einsum('i,ijkl,l->jk', p, c, s)
        block = contract(m_vec, m_vec) - contract(m_vec, n_vec) @ \
            np.linalg.solve(contract(n_vec, n_vec), contract(n_vec, m_vec))
        total += block[direction, direction] / n
    return total


shear, poisson = 40.0, 0.2
lame = 2 * shear * poisson / (1 - 2 * poisson)
iso = np.diag([2 * shear] * 3 + [shear] * 3)
iso[:3, :3] += lame
assert abs(effective_modulus(iso, 2) - shear) < 1e-9
assert abs(effective_modulus(iso, 0) - shear / (1 - poisson)) < 1e-9

c11, c12, c13, c14, c33, c44 = 87.0, 7.0, 12.0, -18.0, 106.0, G_gpa
quartz = np.array([[c11, c12, c13, c14, 0, 0],
                   [c12, c11, c13, -c14, 0, 0],
                   [c13, c13, c33, 0, 0, 0],
                   [c14, -c14, 0, c44, 0, 0],
                   [0, 0, 0, 0, c44, c14],
                   [0, 0, 0, 0, c14, (c11 - c12) / 2]])
assert np.min(np.linalg.eigvalsh(quartz)) > 0
G_aniso = effective_modulus(quartz, 2)

# --- Surface relaxation: twist added to the screw field in a half-space
R, Z = sp.symbols('R Z', positive=True)
twist = (sp.sqrt(R**2 + Z**2) - Z) / R              # in units b/(2 pi)
s_tz = sp.diff(twist, Z) + 1 / R                    # in units G b/(2 pi)
s_rt = sp.diff(twist, R) - twist / R
balance = sp.diff(s_rt, R) + 2 * s_rt / R + sp.diff(s_tz, Z)
for point in ((1.3, 0.4), (0.7, 2.1), (3.0, 1.0)):
    assert abs(float(balance.subs({R: point[0], Z: point[1]}))) < 1e-12
assert sp.simplify(s_tz.subs(Z, 0)) == 0
stored = sp.lambdify((R, Z), R**2 * (s_tz**2 + s_rt**2), 'numpy')
top_fraction = quad(lambda z: stored(r_crit, z), 0, height)[0] / height
depth_90 = r_crit * brentq(lambda t: stored(1.0, t) - 0.9, 1.5, 10)
deep = np.linspace(depth_90 / r_crit * 1.001, 50, 2000)
assert np.all(stored(1.0, deep) > 0.9)

# --- Output
print(f"shear modulus G (rough): {G_gpa:.0f} GPa")
print(f"surface energy gamma (rough): {gamma_si:.2f} J/m^2")
print(f"Burgers length b (rough): {b:.1f} A")
print(f"volume per SiO2 (rough): {omega:.0f} A^3")
print(f"temperature: {temperature:.0f} K")
print(f"factor: 1 eV/A^3 = {1/GPA:.2f} GPa")
print(f"factor: 1 eV/A^2 = {1/JM2:.3f} J/m^2")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"critical drive per volume: {g_crit:.4e} eV/A^3")
print(f"same, numerical search: {g_numeric:.4e} eV/A^3")
print(f"critical dmu: {dmu_crit:.5f} eV")
print(f"critical dmu: {dmu_crit*const.e*const.N_A/1000:.3f} kJ/mol")
print(f"critical dmu/kT: {dmu_crit/kT:.4f}")
print(f"critical activity ratio S: {S_crit:.4f}")
print(f"critical undersaturation 1-S: {1-S_crit:.4f}")
print(f"critical radius: {r_crit:.3f} A = {r_crit/10:.4f} nm")
print(f"hollow-core radius at saturation: {r_crit/2:.3f} A")
print(f"slice height h=b: {height:.1f} A")
print(f"barrier scale pi gamma r_crit h: {unit_barrier:.4f} eV")
for x in (0.25, 0.5, 0.75, 0.9):
    inner, outer = radii(x)
    print(f"x={x:.2f}: r-={inner:.2f} A, r+={outer:.2f} A")
    print(f"  barrier {barrier(x):.4f} eV, no strain "
          f"{2*unit_barrier/x:.3f} eV")
print(f"no-strain barrier at x=1: {plain:.3f} eV")
print(f"ellipse axis ratio: {ellipse_ratio:.3f}")
print(f"ellipse excess energy at x=1: {shape_excess[0]:.4f} eV")
print(f"thermal threshold (choice): {threshold:.0f} kT")
print(f"x at thermal threshold: {x_thermal:.4f}")
print(f"S at thermal threshold: {S_thermal:.4f}")
for factor in (0.8, 1.2):
    changed = dmu_crit * factor**2
    print(f"gamma x {factor:.1f}: dmu {changed:.5f} eV, "
          f"S {np.exp(-changed/kT):.4f}")
print(f"core radius (choice b/2): {core:.2f} A")
print(f"r_crit/core: {1/q:.3f}, this smoothing needs above {ratio_limit:.3f}")
print(f"smoothed-core critical x: {x_smooth:.4f}")
print(f"leading estimate 1+(core/r_crit)^2: {1+q*q:.4f}")
print(f"inner core barrier left: {core_barrier:.4f} eV")
print(f"inner core barrier: {core_barrier/kT:.2f} kT")
print(f"rough c11,c12,c13: {c11:.0f}, {c12:.0f}, {c13:.0f} GPa")
print(f"rough c14,c33,c44: {c14:.0f}, {c33:.0f}, {c44:.0f} GPa")
print(f"anisotropic effective modulus: {G_aniso:.2f} GPa")
print(f"dmu factor from anisotropy: {G_gpa/G_aniso:.4f}")
print(f"top-slice stored energy / bulk at r_crit: {top_fraction:.4f}")
print(f"depth for 90% of bulk density: {depth_90:.2f} A")
print(f"shear strain at r_crit: {b/(2*np.pi*r_crit):.4f}")
print(f"shear strain at saturated core: {b/(np.pi*r_crit):.4f}")
print("verified")
```

Output:

```
shear modulus G (rough): 58 GPa
surface energy gamma (rough): 0.35 J/m^2
Burgers length b (rough): 5.4 A
volume per SiO2 (rough): 38 A^3
temperature: 573 K
factor: 1 eV/A^3 = 160.22 GPa
factor: 1 eV/A^2 = 16.022 J/m^2
thermal energy kT: 0.04938 eV
critical drive per volume: 8.9236e-04 eV/A^3
same, numerical search: 8.9236e-04 eV/A^3
critical dmu: 0.03391 eV
critical dmu: 3.272 kJ/mol
critical dmu/kT: 0.6867
critical activity ratio S: 0.5032
critical undersaturation 1-S: 0.4968
critical radius: 12.240 A = 1.2240 nm
hollow-core radius at saturation: 6.120 A
slice height h=b: 5.4 A
barrier scale pi gamma r_crit h: 4.5362 eV
x=0.25: r-=6.56 A, r+=91.36 A
  barrier 19.4796 eV, no strain 36.289 eV
x=0.50: r-=7.17 A, r+=41.79 A
  barrier 4.8341 eV, no strain 18.145 eV
x=0.75: r-=8.16 A, r+=24.48 A
  barrier 1.0647 eV, no strain 12.096 eV
x=0.90: r-=9.30 A, r+=17.90 A
  barrier 0.2170 eV, no strain 10.080 eV
no-strain barrier at x=1: 9.072 eV
ellipse axis ratio: 1.222
ellipse excess energy at x=1: 0.0454 eV
thermal threshold (choice): 25 kT
x at thermal threshold: 0.7299
S at thermal threshold: 0.6058
gamma x 0.8: dmu 0.02170 eV, S 0.6443
gamma x 1.2: dmu 0.04883 eV, S 0.3720
core radius (choice b/2): 2.70 A
r_crit/core: 4.533, this smoothing needs above 3.079
smoothed-core critical x: 1.0578
leading estimate 1+(core/r_crit)^2: 1.0487
inner core barrier left: 0.4664 eV
inner core barrier: 9.44 kT
rough c11,c12,c13: 87, 7, 12 GPa
rough c14,c33,c44: -18, 106, 58 GPa
anisotropic effective modulus: 52.04 GPa
dmu factor from anisotropy: 1.1145
top-slice stored energy / bulk at r_crit: 0.5142
depth for 90% of bulk density: 36.71 A
shear strain at r_crit: 0.0702
shear strain at saturated core: 0.1404
verified
```
